**Activation energies of two layers in series**

For layers with areal conductances $G_i$, capacitances $C_i$ and resistances $R_i=1/G_i$, the dc conductance is $G_1G_2/(G_1+G_2)$ and the dc-subtracted loss peaks at angular frequency $(G_1+G_2)/(C_1+C_2)$. With layer energies $E_i$ and resistance shares $r_i=R_i/(R_1+R_2)$, the measured energies are $E_{\rm dc}=r_1E_1+r_2E_2$ and $E_p=r_2E_1+r_1E_2$. The program asserts the relaxation rates against the eigenvalues of a many-cell ladder with shorted and open terminals. It also asserts the Debye form, the visibility threshold and the peak's activation energy against spectra summed directly from the layer impedances, and the dc activation energy against the numerical slope of the summed layer resistances. For the model ceramic, the output gives 0.10 eV for the peak and 0.60 eV for dc conduction between 250 and 350 K. Extrapolation makes the two energies equal at 742 K and exchanges their roles above it. The unsubtracted maximum disappears above 585 K, and at 550 K its apparent energy is 0.031 eV, below that of either layer.

## Verification by program

```python
"""Interfacial relaxation of layers in series.

Result under test: for two ohmic layers with conductance G_i and capacitance
C_i per area, the dc conductance is G1 G2/(G1+G2), while the interfacial loss
peak lies at angular frequency (G1+G2)/(C1+C2).  With thermally activated
conductivities (energies E_i) and resistance shares r_i = R_i/(R1+R2):
    E_dc = r1 E1 + r2 E2,   E_peak = r2 E1 + r1 E2.
Layer 0 is the grain material, layer 1 the lumped grain boundaries.
Lengths are in cm, conductivities in S/cm, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

KB = sc.k / sc.e
EPS0 = sc.epsilon_0 / 100.0          # F/cm
T0 = 300.0
LN_W = np.linspace(0.0, np.log(1e13), 1500)


def make_sample(sigma300, energy, thickness, eps_r=100.0, power=0.0, drift=0.0):
    """Return a function of T giving conductances and capacitances per cm2."""
    s, e, d = (np.asarray(a, float) for a in (sigma300, energy, thickness))

    def at_temperature(T):
        sigma = s * (T / T0)**power * np.exp(-e / KB * (1 / T - 1 / T0))
        eps = eps_r * (1 + drift * (T - T0)) * EPS0
        return sigma / d, eps / d
    return at_temperature


def impedance(w, G, C):
    return np.sum(1 / (G[:, None] + 1j * np.asarray(w)[None, :] * C[:, None]), axis=0)


def total_loss(w, G, C):
    return (1 / impedance(w, G, C)).real / w


def subtracted_loss(w, G, C):
    return ((1 / impedance(w, G, C)).real - 1 / np.sum(1 / G)) / w


def modulus_loss(w, G, C):
    return w * impedance(w, G, C).real


def local_maxima(y):
    return np.where((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:]))[0] + 1


def find_peaks(spectrum, G, C, tallest=False):
    """Angular frequencies of maxima, from the spectrum alone."""
    y = spectrum(np.exp(LN_W), G, C)
    index = local_maxima(y)
    if tallest:
        index = [index[np.argmax(y[index])]]
    step = LN_W[1] - LN_W[0]
    found = []
    for i in index:
        centre = np.exp(LN_W[i])
        fit = minimize_scalar(
            lambda s: -spectrum(np.array([centre * np.exp(s)]), G, C)[0] / y[i],
            bounds=(-step, step), method="bounded", options={"xatol": 1e-10})
        found.append(centre * np.exp(fit.x))
    return found


def activation(quantity, T, h=0.05):
    """Minus the slope of ln(quantity) against 1/kT, by central difference."""
    beta = 1 / (KB * T)
    hi, lo = (quantity(1 / (KB * (beta + s))) for s in (h, -h))
    return -(np.log(hi) - np.log(lo)) / (2 * h)


def dc_conductance(sample):
    return lambda T: 1 / np.sum(1 / sample(T)[0])


def peak_of(sample, spectrum=subtracted_loss):
    if spectrum is subtracted_loss:
        return lambda T: find_peaks(spectrum, *sample(T), tallest=True)[0]
    return lambda T: find_peaks(spectrum, *sample(T))[-1]


def debye_parameters(G, C):
    gdc = G[0] * G[1] / (G[0] + G[1])
    tau = (C[0] + C[1]) / (G[0] + G[1])
    cinf = C[0] * C[1] / (C[0] + C[1])
    step = (G[0] * C[1] - G[1] * C[0])**2 / ((C[0] + C[1]) * (G[0] + G[1])**2)
    return gdc, tau, cinf, step


def masking(G, C):
    """Strength of dc loss relative to the interfacial relaxation."""
    gdc, tau, _, step = debye_parameters(G, C)
    return gdc * tau / step


# Many-cell ladder: relaxation rates with terminals shorted or one open.
sig, eps, thick, cells = (3.0, 0.2), (1.0, 2.0), (0.5, 1.5), (6, 4)


def ladder(material):
    links = np.concatenate([np.full(n, m * n / d)
                            for m, n, d in zip(material, cells, thick)])
    K = np.zeros((len(links) + 1,) * 2)
    for i, g in enumerate(links):
        K[i:i + 2, i:i + 2] += g * np.array([[1, -1], [-1, 1]])
    return K


KG, KC = ladder(sig), ladder(eps)
short_rates = eigh(KG[1:-1, 1:-1], KC[1:-1, 1:-1], eigvals_only=True)
open_rates = eigh(KG[1:, 1:], KC[1:, 1:], eigvals_only=True)
bulk = [sig[0] / eps[0], sig[1] / eps[1]]
Gl, Cl = np.array(sig) / thick, np.array(eps) / thick
interface_rate = 1 / debye_parameters(Gl, Cl)[1]
expected_short = np.sort([bulk[0]] * (cells[0] - 1) + [bulk[1]] * (cells[1] - 1)
                         + [interface_rate])
expected_open = np.sort([bulk[0]] * cells[0] + [bulk[1]] * cells[1])
assert np.allclose(short_rates, expected_short, rtol=1e-9)
assert np.allclose(open_rates, expected_open, rtol=1e-9)
ladder_mode = [x for x in short_rates if min(abs(x - b) for b in bulk) > 1e-6]
assert len(ladder_mode) == 1

# Debye form and visibility of the total-loss maximum, for random layers.
rng = np.random.default_rng(4)
w_grid = np.exp(np.linspace(-14, 14, 1401))
visible_ratios = []
for _ in range(1500):
    a, b = rng.uniform(-6, 6), rng.uniform(-4, 4)
    G, C = np.array([1.0, np.exp(a)]), np.array([np.exp(b), 1.0])
    gdc, tau, cinf, step = debye_parameters(G, C)
    w = np.exp(rng.uniform(-4, 4, 5))
    form = gdc + 1j * w * cinf + 1j * w * step / (1 + 1j * w * tau)
    assert np.allclose(1 / impedance(w, G, C), form, rtol=1e-10)
    visible = len(local_maxima(total_loss(w_grid, G, C))) > 0
    g = masking(G, C)
    if abs(8 * g - 1) > 0.05:        # grid cannot resolve the exact threshold
        assert visible == (g < 1 / 8)
    if visible:
        visible_ratios.append(G.min() / G.max())
assert len(visible_ratios) > 50 and max(visible_ratios) < 1 / 8

# Worked ceramic example.
pellet, period, boundary = 0.1, 10e-4, 100e-7
count = int(round(pellet / period))
thickness = np.array([pellet - count * boundary, count * boundary])
sigma300, energy = np.array([1e-2, 1e-9]), np.array([0.1, 0.6])
sample = make_sample(sigma300, energy, thickness)
G, C = sample(T0)
gdc, tau, cinf, step = debye_parameters(G, C)

print(f"ladder interface rate: {ladder_mode[0]:.4f} (model units)")
print(f"ladder bulk rates: {open_rates[-1]:.4f}, {open_rates[0]:.4f} (model units)")
print(f"largest Gmin/Gmax with visible peak: {max(visible_ratios):.4f}")
print(f"pellet thickness: {pellet*10:.2f} mm; boundaries: {count}")
print(f"repeat length: {period*1e4:.1f} um; boundary: {boundary*1e7:.0f} nm")
print(f"total grain, boundary thickness: {thickness[0]*1e4:.1f}, {thickness[1]*1e4:.1f} um")
print(f"grain, boundary sigma at 300 K: {sigma300[0]:.1e}, {sigma300[1]:.1e} S/cm")
print(f"grain, boundary energy: {energy[0]:.2f}, {energy[1]:.2f} eV")
print(f"G grain, boundary at 300 K: {G[0]:.4e}, {G[1]:.4e} S/cm2")
print(f"C grain, boundary: {C[0]:.4e}, {C[1]:.4e} F/cm2")
print(f"relaxation time at 300 K: {tau:.4e} s")
print(f"relative permittivity, high and low f: {cinf*pellet/EPS0:.1f}, "
      f"{(cinf+step)*pellet/EPS0:.1f}")
print(f"masking ratio g at 300 K: {masking(G, C):.3e}")

loss_peak = peak_of(sample, total_loss)
dc = dc_conductance(sample)
for T in (250.0, 300.0, 350.0):
    print(f"{T:.0f} K: peak {loss_peak(T)/(2*np.pi*1e6):.4f} MHz, "
          f"dc {dc(T)*pellet:.4e} S/cm")
span = (1 / 250.0 - 1 / 350.0) / KB
slope_peak = np.log(loss_peak(350.0) / loss_peak(250.0)) / span
slope_dc = np.log(dc(350.0) / dc(250.0)) / span
print(f"250-350 K slopes: peak {slope_peak:.4f} eV, dc {slope_dc:.4f} eV")
assert abs(slope_peak - energy[0]) < 1e-3 and abs(slope_dc - energy[1]) < 1e-3

# Energies over the whole range, including exchange of roles.
T_equal = brentq(lambda T: np.log(sample(T)[0][0] / sample(T)[0][1]), 300, 1500)


def check_energies(test_sample, energies, T):
    R = 1 / test_sample(T)[0]
    r = R / R.sum()
    e_peak = activation(peak_of(test_sample), T)
    e_dc = activation(dc_conductance(test_sample), T)
    assert abs(e_peak - (r[1] * energies[0] + r[0] * energies[1])) < 3e-5
    assert abs(e_dc - (r[0] * energies[0] + r[1] * energies[1])) < 3e-5
    assert abs(e_peak + e_dc - sum(energies)) < 3e-5
    return e_peak, e_dc, r


print(f"equal layer resistances at: {T_equal:.1f} K (model)")
for T in (300.0, 600.0, T_equal, 900.0):
    ep, ed, r = check_energies(sample, energy, T)
    print(f"{T:.1f} K: E_peak {ep:.4f}, E_dc {ed:.4f} eV; boundary R share {r[1]:.5f}")

# Where the unsubtracted maximum disappears, and its shift before that.
T_hidden = brentq(lambda T: masking(*sample(T)) - 1 / 8, 300, T_equal)
assert len(find_peaks(total_loss, *sample(T_hidden - 5))) == 1
assert len(find_peaks(total_loss, *sample(T_hidden + 5))) == 0
T_shift = 550.0
g = masking(*sample(T_shift))
shift = loss_peak(T_shift) * debye_parameters(*sample(T_shift))[1]
assert abs(shift**2 - (1 - 2*g + np.sqrt(1 - 8*g)) / (2*(1 + g))) < 1e-6
print(f"total-loss maximum hidden above: {T_hidden:.1f} K (model)")
print(f"550 K: g {g:.4f}, total-loss peak at omega*tau {shift:.4f}")
print(f"550 K: unsubtracted peak energy {activation(loss_peak, T_shift):.4f} eV")

# Change one conductivity at a time.
for i, name in enumerate(("grain", "boundary")):
    factor = np.ones(2)
    factor[i] = 10
    changed = make_sample(sigma300 * factor, energy, thickness)
    fp = peak_of(changed, total_loss)(T0) / loss_peak(T0)
    fd = dc_conductance(changed)(T0) / dc(T0)
    assert abs((fp, fd)[i] - 10) < 0.01 and abs((fp, fd)[1 - i] - 1) < 0.01
    print(f"{name} sigma x10: peak x{fp:.4f}, dc x{fd:.4f}")

# The conductive layer can have the larger energy; thickness also matters.
swapped = make_sample(sigma300, energy[::-1], thickness)
ep, ed, _ = check_energies(swapped, energy[::-1], T0)
assert ep > ed
print(f"swapped energies: E_peak {ep:.4f}, E_dc {ed:.4f} eV")
thick_sigma = np.array([1e-2, 5e-3])
thick_case = make_sample(thick_sigma, energy, thickness)
ep, ed, r = check_energies(thick_case, energy, T0)
assert thick_sigma[0] > thick_sigma[1] and ep > ed
print(f"thick-conductor test sigmas: {thick_sigma[0]:.1e}, {thick_sigma[1]:.1e} S/cm")
print(f"thick conductor: E_peak {ep:.4f}, E_dc {ed:.4f} eV; its R share {r[0]:.4f}")

# Modulus peaks resolve both layers.
mod = find_peaks(modulus_loss, G, C)
assert len(mod) == 2
for i, layer in ((0, 1), (1, 0)):
    rate = sigma300[layer] / (100 * EPS0)
    e_mod = activation(lambda T: find_peaks(modulus_loss, *sample(T))[i], T0)
    assert abs(mod[i] / rate - 1) < 1e-4 and abs(e_mod - energy[layer]) < 1e-4
    print(f"modulus peak {i+1}: {mod[i]/(2*np.pi):.4e} Hz, energy {e_mod:.4f} eV")

# Sizes of neglected effects.
drift = -1e-3
drifting = make_sample(sigma300, energy, thickness, drift=drift)
e_drift = activation(peak_of(drifting), T0)
print(f"permittivity drift {drift:.1e} /K: E_peak {e_drift:.4f} eV")
hopping = make_sample(sigma300, energy, thickness, power=-1)
e_hp, e_hd = activation(peak_of(hopping), T0), activation(dc_conductance(hopping), T0)
assert abs(e_hp - energy[0] + KB*T0) < 1e-4 and abs(e_hd - energy[1] + KB*T0) < 1e-4
print(f"1/T prefactor: E_peak {e_hp:.4f}, E_dc {e_hd:.4f} eV")
spread = 0.03
barriers = energy[1] + spread * norm.ppf((np.arange(count) + 0.5) / count)
varied = make_sample(
    np.r_[sigma300[0], sigma300[1] * np.exp(-(barriers - energy[1]) / (KB*T0))],
    np.r_[energy[0], barriers], np.r_[thickness[0], np.full(count, boundary)])
e_vp = activation(peak_of(varied, total_loss), T0)
e_vd = activation(dc_conductance(varied), T0)
assert abs(e_vp - energy[0]) < 2e-3
print(f"barrier spread {spread:.3f} eV: E_peak {e_vp:.4f}, E_dc {e_vd:.4f} eV")
side = 2 * boundary / period * sigma300[1] / (dc(T0) * pellet)
print(f"side-boundary dc current / main current: {side:.2e}")
drop = 1.0 * (1 / G[1]) / np.sum(1 / G) / count
x = drop / (2 * KB * T0)
print(f"at 1 V: drop per boundary {drop*1e3:.3f} mV; kT/e {KB*T0*1e3:.2f} mV")
print(f"at 1 V: rise in barrier current/voltage ratio {100*(np.sinh(x)/x-1):.3f} %")
half = boundary / 2 / 100            # m
eps_si = 100 * sc.epsilon_0
donors = 2 * eps_si * energy[1] / (sc.e * half**2)
built_in = 2 * energy[1] / half / 1e8
print(f"applied, built-in boundary field: {drop/boundary/1e6:.2e}, {built_in:.3f} MV/cm")
e00 = sc.hbar / 2 * np.sqrt(donors / (sc.m_e * eps_si))
print(f"tunnelling energy E00: {e00*1e3:.2f} meV")
nc = 2 * (2*np.pi*sc.m_e*sc.k*T0 / sc.h**2)**1.5
print(f"donor density: {donors/1e6:.2e} cm^-3; density / band density: {donors/nc:.3f}")
print(f"implied grain mobility if all donors are ionised: {sigma300[0]/(sc.e*donors/1e6):.4f} cm2/Vs")
debye = np.sqrt(eps_si * KB * T0 / (sc.e * donors))
print(f"Debye length if all donors are ionised: {debye*1e9:.2f} nm; depletion half-width: {half*1e9:.1f} nm")
print("every check passed")
```

Running it gives:

```
ladder interface rate: 1.8400 (model units)
ladder bulk rates: 3.0000, 0.1000 (model units)
largest Gmin/Gmax with visible peak: 0.1160
pellet thickness: 1.00 mm; boundaries: 100
repeat length: 10.0 um; boundary: 100 nm
total grain, boundary thickness: 990.0, 10.0 um
grain, boundary sigma at 300 K: 1.0e-02, 1.0e-09 S/cm
grain, boundary energy: 0.10, 0.60 eV
G grain, boundary at 300 K: 1.0101e-01, 1.0000e-06 S/cm2
C grain, boundary: 8.9436e-11, 8.8542e-09 F/cm2
relaxation time at 300 K: 8.8541e-08 s
relative permittivity, high and low f: 100.0, 9999.8
masking ratio g at 300 K: 1.010e-05
250 K: peak 0.8293 MHz, dc 9.6403e-10 S/cm
300 K: peak 1.7975 MHz, dc 9.9999e-08 S/cm
350 K: peak 3.1231 MHz, dc 2.7534e-06 S/cm
250-350 K slopes: peak 0.1000 eV, dc 0.6000 eV
equal layer resistances at: 742.2 K (model)
300.0 K: E_peak 0.1000, E_dc 0.6000 eV; boundary R share 0.99999
600.0 K: E_peak 0.1678, E_dc 0.5322 eV; boundary R share 0.86443
742.2 K: E_peak 0.3500, E_dc 0.3500 eV; boundary R share 0.50000
900.0 K: E_peak 0.4988, E_dc 0.2012 eV; boundary R share 0.20247
total-loss maximum hidden above: 584.9 K (model)
550 K: g 0.0665, total-loss peak at omega*tau 0.8527
550 K: unsubtracted peak energy 0.0307 eV
grain sigma x10: peak x10.0001, dc x1.0000
boundary sigma x10: peak x0.9999, dc x9.9991
swapped energies: E_peak 0.6000, E_dc 0.1000 eV
thick-conductor test sigmas: 1.0e-02, 5.0e-03 S/cm
thick conductor: E_peak 0.5901, E_dc 0.1099 eV; its R share 0.9802
modulus peak 1: 1.7975e+01 Hz, energy 0.6000 eV
modulus peak 2: 1.7975e+08 Hz, energy 0.1000 eV
permittivity drift -1.0e-03 /K: E_peak 0.1078 eV
1/T prefactor: E_peak 0.0742, E_dc 0.5741 eV
barrier spread 0.030 eV: E_peak 0.1000, E_dc 0.6329 eV
side-boundary dc current / main current: 2.00e-04
at 1 V: drop per boundary 10.000 mV; kT/e 25.85 mV
at 1 V: rise in barrier current/voltage ratio 0.625 %
applied, built-in boundary field: 1.00e-03, 0.240 MV/cm
tunnelling energy E00: 3.02 meV
donor density: 2.65e+18 cm^-3; density / band density: 0.106
implied grain mobility if all donors are ionised: 0.0235 cm2/Vs
Debye length if all donors are ionised: 7.34 nm; depletion half-width: 50.0 nm
every check passed
```
